\section*{Brooks-Herring relaxation rate derived from the golden rule and from partial waves}

\section{Definitions and conventions}

Hartree atomic units are used except in the numerical example. An electron of mass $m$ moves in one isotropic parabolic band, with $E=k^2/2m$ and speed $v=k/m$, in a medium of relative permittivity $\varepsilon$. There are $N$ static ions per unit volume, each of charge $\pm Z$, at random independent positions. Temperature $T$ is an energy. The length $a=\varepsilon/m$ is the effective Bohr radius.

The potential energy $V$ near an ion changes the electron density, in linear static response, by $-(\partial n/\partial\mu_c)V$, where $\mu_c$ is the chemical potential. The electrostatic potential is $-V$ for an electron, so Poisson's equation away from the ion gives
\begin{equation}
\nabla^2V=\kappa^2V,\qquad \kappa^2=\frac{4\pi}{\varepsilon}\frac{\partial n}{\partial\mu_c}.
\end{equation}
For a spherical potential this is $(rV)''=\kappa^2 rV$. The decaying solution that joins the Coulomb potential at small $r$ is
\begin{equation}
V(r)=\mp\frac{Z}{\varepsilon r}e^{-\kappa r},
\end{equation}
with the upper sign for a positive ion. In a nondegenerate gas $n\propto e^{\mu_c/T}$, so $\partial n/\partial\mu_c=n/T$ and $\kappa^2=4\pi n/(\varepsilon T)$. The screening length is $\lambda=1/\kappa$. With the charge of every ion fixed, it depends on the free density $n$, not on $N$; changes in donor occupation, neglected here, would add to the screening.

The result to be derived is
\begin{equation}
\frac1\tau=\frac{2\pi NZ^2m}{\varepsilon^2k^3}L(b),\quad L=\ln(1+b)-\frac{b}{1+b},\quad b=\frac{4k^2}{\kappa^2}.
\label{bh}
\end{equation}

\section{First derivation: golden rule and Boltzmann equation}

The Fourier transform of $V$ at momentum transfer $q$ has magnitude
\begin{equation}
|V(q)|=\frac{4\pi Z}{\varepsilon q}\int_0^\infty e^{-\kappa r}\sin(qr)\,dr
=\frac{4\pi Z}{\varepsilon(q^2+\kappa^2)},
\end{equation}
because the integral is the imaginary part of $1/(\kappa-iq)$. For many ions the squared matrix element contains $\sum_{ij}(\pm)_i(\pm)_je^{i\mathbf q\cdot(\mathbf R_i-\mathbf R_j)}$. The terms with $i\neq j$ average to zero for random positions and $q\neq0$. The diagonal terms leave the number of ions, so the rates add.

Let a small field make the distribution deviate by $g=G(k)\cos\alpha$, where $\alpha$ is the angle between $\mathbf k$ and the field. Scattering is elastic, so the Pauli factors cancel in the difference of gain and loss:
\begin{equation}
C[g]=\sum_{\mathbf k'}W(\theta)\,G(k)(\cos\alpha'-\cos\alpha).
\end{equation}
Here $\theta$ is the scattering angle, and $\cos\alpha'=\cos\alpha\cos\theta+\sin\alpha\sin\theta\cos\phi$. The last term vanishes on integration over $\phi$. Thus $C[g]=-g/\tau$ with
\begin{equation}
\frac1\tau=2\pi N\int\frac{d^3k'}{(2\pi)^3}|V(q)|^2(1-\cos\theta)\,\delta(E-E').
\end{equation}
Spin is conserved, so one spin state is counted. Its density of states is $mk/2\pi^2$, and the angular average is $\frac12\int d\cos\theta$. With $u=1-\cos\theta$ and $q^2=2k^2u$,
\begin{align}
\frac1\tau&=\frac{Nmk}{2\pi}\int_0^2u\,|V|^2du\nonumber\\
&=\frac{Nmk}{2\pi}\,\frac{16\pi^2Z^2}{4\varepsilon^2k^4}\int_0^2\frac{u\,du}{(u+s)^2},
\qquad s=\frac{\kappa^2}{2k^2}=\frac2b.
\end{align}
The prefactor is $2\pi NZ^2m/(\varepsilon^2k^3)$. Writing $u=(u+s)-s$ splits the integral:
\begin{align}
\int_0^2\frac{du}{u+s}&=\ln\frac{2+s}{s}=\ln(1+b),\\
s\int_0^2\frac{du}{(u+s)^2}&=1-\frac{s}{2+s}=\frac{b}{1+b}.
\end{align}
Their difference is $L$, which proves Eq.~\eqref{bh}.

For $s\ll u<2$, the logarithm collects nearly equal contributions from equal ratios of $u$. The subtracted integral saturates at 1 when $s\to0$, and half of it then comes from $u<s$, the forward angles at which screening acts. For $b\ll1$,
\begin{equation}
L=\left(b-\tfrac12b^2\right)-\left(b-b^2\right)+O(b^3)=\tfrac12b^2+O(b^3),
\end{equation}
so the logarithm alone would give the wrong power of $k$. The Born rate then varies as $k$, as for a short-range scatterer with constant cross section. In SI units the squared charge becomes $e^2/4\pi\varepsilon_0$. The $k^3$ in the rate stands for the cube of the momentum, $(2mE)^{3/2}$, while the $k$ in $b$ is the wave number $\sqrt{2mE}/\hbar$. Thus
\begin{equation}
\frac1\tau=\frac{NZ^2e^4L}{16\sqrt2\,\pi\,\varepsilon^2\varepsilon_0^2\sqrt m\,E^{3/2}},\qquad b=\frac{8mE}{\hbar^2\kappa^2}.
\end{equation}

\section{Second derivation: sum over partial waves}

An electron meets ions at the rate $Nv\,d\sigma$ for each element of cross section, and each deflection removes on average the fraction $1-\cos\theta$ of its forward momentum. Hence $1/\tau=Nv\sigma_m$, with $\sigma_m=\int(1-\cos\theta)|f|^2d\Omega$. The scattering amplitude is
\begin{equation}
f=\frac1k\sum_{l\ge0}(2l+1)A_lP_l(\cos\theta),\qquad A_l=e^{i\delta_l}\sin\delta_l.
\end{equation}
Two Legendre integrals are needed: $\int_{-1}^1P_l^2dx=2/(2l+1)$ and $\int_{-1}^1xP_lP_{l+1}dx=2(l+1)/[(2l+1)(2l+3)]$. They give
\begin{align}
\sigma_m&=\frac{4\pi}{k^2}\Big[\sum_l(2l+1)|A_l|^2-\sum_l2(l+1)\,\mathrm{Re}\,A_lA_{l+1}^*\Big]\nonumber\\
&=\frac{4\pi}{k^2}\sum_l(l+1)|A_l-A_{l+1}|^2\nonumber\\
&=\frac{4\pi}{k^2}\sum_l(l+1)\sin^2(\delta_l-\delta_{l+1}).
\label{pw}
\end{align}
The second line uses $2l+1=(l+1)+l$ and shifts the index in the part with $l$. The third uses $A_l=(e^{2i\delta_l}-1)/2i$. No weak-coupling approximation has yet been made.

\subsection{Phase shifts to first order}

Let $w=kr\,j_l(kr)$ be the free radial function and $y$ the one with the potential. Subtracting their radial equations gives $(wy'-yw')'=2mVwy$. At large $r$, $w\to\sin\beta$ and $y\to\sin(\beta+\delta_l)$ with $\beta=kr-l\pi/2$, so $wy'-yw'\to-k\sin\delta_l$. At $r=0$ it vanishes. Integration and the replacements $y\to w$, $\sin\delta_l\to\delta_l$ give
\begin{equation}
\delta_l\simeq-2mk\int_0^\infty V\,j_l(kr)^2r^2dr.
\end{equation}
The plane-wave expansion, averaged over the directions of $\mathbf r$, gives $\sin(qr)/(qr)=\sum_l(2l+1)j_l(kr)^2P_l(x)$, with $x=\cos\theta$. Projecting on $P_l$ and integrating over $r$,
\begin{align}
\int_0^\infty re^{-\kappa r}j_l^2dr
&=\frac12\int_{-1}^1\frac{P_l(x)\,dx}{q^2+\kappa^2}=\frac{Q_l(z)}{2k^2},\\
Q_l(z)&=\frac12\int_{-1}^1\frac{P_l(x)}{z-x}dx,\qquad z=1+\frac{\kappa^2}{2k^2}=1+\frac2b.
\end{align}
Here $q^2+\kappa^2=2k^2(z-x)$. Therefore $\delta_l=\pm ZQ_l(z)/(ka)$, positive for attraction. If the phase differences are small, Eq.~\eqref{pw} becomes
\begin{equation}
\sigma_m=\frac{4\pi Z^2}{k^4a^2}S,\qquad S=\sum_l(l+1)(Q_l-Q_{l+1})^2.
\end{equation}

\subsection{The sum in closed form}

Expanding the square and shifting the index as before gives $S=D-2M$, where $D=\sum(2l+1)Q_l^2$ and $M=\sum(l+1)Q_lQ_{l+1}$. Since $1/(z-x)=\sum(2l+1)Q_lP_l(x)$, Parseval's relation yields
\begin{equation}
D=\frac12\int_{-1}^1\frac{dx}{(z-x)^2}=\frac1{z^2-1}.
\end{equation}
To find $M$, differentiate it. The required relations are
\begin{align}
(z^2-1)Q_l'&=(l+1)(Q_{l+1}-zQ_l),\label{qa}\\
(z^2-1)Q_{l+1}'&=(l+1)(zQ_{l+1}-Q_l).
\end{align}
They follow from the Legendre identities $(1-x^2)P_l'=(l+1)(xP_l-P_{l+1})$ and $(1-x^2)P_{l+1}'=(l+1)(P_l-xP_{l+1})$. Divide each by $2(z-x)$ and integrate over $x$. On the left, integrate by parts and use $(1-x^2)/(z-x)=(1-z^2)/(z-x)+z+x$; the result is $(1-z^2)Q_l'-\delta_{l0}$, and the corresponding expression for $l+1$. On the right, $x=z-(z-x)$ produces the same extra term, which cancels.

The two relations give $(z^2-1)(Q_lQ_{l+1})'=(l+1)(Q_{l+1}^2-Q_l^2)$. The $Q_l$ fall exponentially with $l$ for $z>1$, so the sums may be differentiated and reindexed term by term:
\begin{align}
M'&=\frac{1}{z^2-1}\sum_l(l+1)^2(Q_{l+1}^2-Q_l^2)\nonumber\\
&=\frac1{z^2-1}\sum_l[l^2-(l+1)^2]Q_l^2=-\frac{D}{z^2-1}=-\frac1{(z^2-1)^2}.
\end{align}
Consequently
\begin{align}
S'&=\frac{-2z+2}{(z^2-1)^2}=-\frac{2}{(z-1)(z+1)^2}\nonumber\\
&=-\frac{1}{2(z-1)}+\frac1{2(z+1)}+\frac1{(z+1)^2}.
\end{align}
Because $S\to0$ as $z\to\infty$, integration from $z$ to infinity gives
\begin{equation}
S=\frac12\ln\frac{z+1}{z-1}-\frac1{z+1}=\frac12\left[\ln(1+b)-\frac b{1+b}\right]=\frac L2,
\end{equation}
where $z-1=2/b$ and $z+1=2(1+b)/b$. Finally
\begin{equation}
\frac1\tau=N\frac km\,\frac{2\pi Z^2L}{a^2k^4}=\frac{2\pi NZ^2m}{\varepsilon^2k^3}L.
\end{equation}

This route shows the logarithm as a harmonic sum over partial waves. Near $z=1$, $Q_l\simeq-\frac12\ln(z-1)$, so $(z^2-1)Q_l'\to-1$ and Eq.~\eqref{qa} gives $Q_l-Q_{l+1}\to1/(l+1)$. The terms of $S$ are then close to $1/(l+1)$ for $l\ll k\lambda$, and screening gradually suppresses them as $l$ approaches and passes $k\lambda$.

\section{What each derivation assumes}

Both use static linear screening, one parabolic band and independent ions. The first replaces the transition probability by its lowest order in $V$. It obtains $-1/\tau$ as an eigenvalue of the collision operator, so its place in the Boltzmann equation is explicit. The second follows the momentum of one electron and makes the weak-coupling approximation later, in the phase shifts. Equation~\eqref{pw} therefore remains usable when the Born approximation fails, and can then distinguish donors from acceptors.

The $s$-wave phase in first order is $\delta_0=\pm Z\ln(1+b)/(2ka)$, since $Q_0=\frac12\ln(1+b)$. For $b\gg1$ the phase differences that enter $\sigma_m$ are smaller, about $Z/[(l+1)ka]$ for $l\ll k\lambda$ and less than this at larger $l$. A small $Z/(ka)$ is thus the relevant condition for the fast carriers. For $k\to0$ the condition is different: $\delta_0\simeq\pm2Zk/(\kappa^2a)$ defines a scattering length of magnitude $2Z/(\kappa^2a)$, which must be small compared with $\lambda$, so $2Z\lambda/a\ll1$.

\section{Mobility and Hall factor}

A force $\mathbf F$ gives $g=-\tau\,\mathbf F\cdot\mathbf v\,f_0'(E)$. Averaging the velocity, with $v^2/3=2E/3m$ and $d^3k\propto\sqrt E\,dE$, and integrating the normalization by parts gives the mobility
\begin{equation}
\mu=\frac{\langle\tau\rangle}m,\qquad
\langle\tau\rangle=\frac{\int\tau E^{3/2}(-f_0')\,dE}{\int E^{3/2}(-f_0')\,dE}.
\end{equation}
For a nondegenerate gas the weight is $x^{3/2}e^{-x}$, $x=E/T$. Apart from $L$, $\tau\propto x^{3/2}$, so the integrand $x^3e^{-x}$ peaks at $x=3$. Fixing $L$ there leaves the ratio $6/\Gamma(5/2)=8/\sqrt\pi$ and
\begin{equation}
\mu\simeq\frac{8\sqrt2}{\pi^{3/2}}\frac{\varepsilon^2T^{3/2}}{\sqrt m\,NZ^2L(b_{3T})}.
\end{equation}
In a weak magnetic field, with cyclotron frequency $\omega_c$, $\tau$ is replaced by $\tau/(1-i\omega_c\tau)$. The longitudinal and transverse conductivities are then proportional to $\langle\tau\rangle$ and $\omega_c\langle\tau^2\rangle$. The Hall coefficient consequently contains $r_H=\langle\tau^2\rangle/\langle\tau\rangle^2$, and the apparent density is $n/r_H$.

\section{A compensated GaAs layer at 77 K}

Take rough GaAs values $m=0.067$ and $\varepsilon=12.9$, with $Z=1$, $n=2\times10^{15}$ cm$^{-3}$ and acceptor density $N_A=1\times10^{15}$ cm$^{-3}$. Neutrality requires $n+N_A=3\times10^{15}$ cm$^{-3}$ ionized donors, so $N=4\times10^{15}$ cm$^{-3}$.

The effective Bohr radius is 10.19 nm and the effective Rydberg $1/(2\varepsilon a)$ is 5.478 meV. The Coulomb coefficient in the medium is therefore $2(5.478)(10.19)=111.6$ meV nm. With $T=6.635$ meV and $n=2\times10^{-6}$ nm$^{-3}$,
\begin{equation}
\lambda=\sqrt{\frac{6.635}{4\pi(2\times10^{-6})(111.6)}}\ \text{nm}=48.6\ \text{nm}.
\end{equation}
At $E=3T$, $ka=\sqrt{3(6.635)/5.478}=1.906$, so $k=0.1871$ nm$^{-1}$ and $b=4(0.1871\times48.63)^2=331$. Then
\begin{equation}
L=5.806-0.997=4.809,\qquad
\sigma_m=\frac{2\pi L}{a^2k^4}=237.5\ \text{nm}^2.
\end{equation}
The mean free path $1/(N\sigma_m)$ is about 1050 nm and $\tau=3.26$ ps. Omitting the saturated correction would raise this rate by 21\%. At $E=T$ and $6T$, $\tau$ is 0.81 and 8.05 ps.

Numerical averaging gives an ion-limited mobility of $7.28\times10^4$ cm$^2$/Vs; fixing $L$ at $3T$ gives $7.42\times10^4$. The Hall factor is 1.68, against 1.93 for constant $L$. For ion scattering alone, taking $r_H=1$ would thus turn the true free density into an apparent $1.19\times10^{15}$ cm$^{-3}$. Optical phonons and fast electron-electron collisions both bring $r_H$ closer to 1 in this layer.

\subsection{Reliability of the example}

At $3T$ the first-order $s$-wave phase is $5.806/(2\times1.906)=1.52$, which is not small, while $1/(ka)=0.52$. Numerov integration of the radial equation gives cross sections 0.98 times the Born value for a donor and 0.83 times for an acceptor. Averaged over energy, these phase shifts raise the mobility to $7.75\times10^4$ cm$^2$/Vs, or by 6\%.

Screening is less secure. A Debye sphere contains 0.96 electrons on average, and $N^{-1/3}=63$ nm is close to $\lambda$, so a smooth linear response around isolated ions is doubtful. Halving $\lambda$ at fixed $n$ and $N$ raises the mobility to $1.02\times10^5$ cm$^2$/Vs.

Electron-electron collisions conserve total momentum but redistribute it over energy. If they are fast enough to impose a drifted Maxwellian, $g\propto k\cos\alpha\,(-f_0')$, momentum balance gives $\mu=1/(m\langle1/\tau\rangle)$. With Born rates this limit is $3.27\times10^4$ cm$^2$/Vs, 55\% below the value without such collisions. Slow carriers weigh more heavily in this average, and using phase shifts raises it to about $4.1\times10^4$.

Other changes, each estimated separately, are smaller than those from halving $\lambda$ or from fast electron-electron collisions. Fermi-Dirac statistics gives $7.31\times10^4$ cm$^2$/Vs. An isolated hydrogenic level implies about $4.9\times10^{14}$ cm$^{-3}$ neutral donors; their static Born scattering, without exchange, polarization or excitation of the donor by fast carriers, gives $7.00\times10^4$, which probably understates their effect on slow carriers. Polar optical phonons of 36 meV, with Fröhlich coupling and high-frequency permittivity 10.9, give $5.82\times10^4$. This last figure treats the momentum-loss rate as a relaxation rate, an estimate for inelastic scattering that here overstates the mobility: the linearized Boltzmann equation with the same coupling gives $5.58\times10^4$. Acoustic and piezoelectric phonons and correlated ion positions are not included.

An estimate of compensation can combine $n$ with an ion density inferred from mobility, using $N_A=(N-n)/2$. At fixed true $n$, Eq.~\eqref{bh} makes $\mu\propto1/N$. If the mobility including optical phonons were read as purely ion-limited, one would infer $N=4(7.28/5.82)\times10^{15}=5.0\times10^{15}$ cm$^{-3}$ and $N_A=1.5\times10^{15}$ cm$^{-3}$, roughly 50\% too high; the Boltzmann value $5.58\times10^4$ makes the error about 60\%.

At 300 K, with all donors ionized, $n=2.49\times10^{15}$ and $N=4.49\times10^{15}$ cm$^{-3}$. The ion-limited mobility is $3.3\times10^5$ cm$^2$/Vs, but optical phonons, in the same relaxation-rate estimate, reduce it to about $1.1\times10^4$. Lightly doped GaAs has a room-temperature electron mobility of roughly $8\times10^3$ cm$^2$/Vs. The relaxation-rate estimate is poor where optical phonons dominate. It gives about $1.4\times10^4$ cm$^2$/Vs for optical phonons alone, whereas the linearized Boltzmann equation with the same coupling gives $9.7\times10^3$ for phonons alone and $8.6\times10^3$ with the ions. Ions thus still lower the mobility at 300 K by about 11\%, mainly through slow carriers. In the Boltzmann solution, doubling $N_A$ at fixed $n$ lowers the mobility by only about 4\%, against 31\% at 77 K; the relaxation-rate estimate gives 8\% and 32\%. Room-temperature mobility is therefore a much less sensitive measure of compensation in this layer.

Numbers in the example were calculated in double precision.
